**Two boson forms of a spin, tested at and above the 2S boundary**

The program tests the Holstein-Primakoff (HP) and Dyson-Maleev (DM) forms of a spin \(S\), with \(\hbar=1\), boson number \(n\) and \(S^z=S-n\). For \(S=1/2,1,3/2,2\) it asserts the commutators, the total spin, the boundary elements and the agreement of the physical blocks with spins built from symmetrized spins one-half. It also asserts the commutator error of the truncated HP root. For \(S=1\), a power series for the rotated state is compared with the derived DM state and with a matrix exponential in the true spin space. The output shows that at 90 degrees the plain DM average of \(S^z\) is \(-1\), while projection with the metric correction gives the true value 0. In a field with \(b/(k_BT)=1\), the unrestricted boson partition function is 4.3003 and the spin value is 4.0862. For a ferromagnetic pair with coupling \(J\), determinants of the HP and DM sector matrices are compared with the derived levels for \(S=1/2,1,3/2\). For \(S=1\), a spurious level appears at \(-4J\), which is \(3J\) below the true ground level.

## Verification by program

```python
# Result under test: two boson forms of a spin S (hbar = 1), Sz = S - n, n = a^dagger a.
#   Holstein-Primakoff (HP): S+ = sqrt(2S-n) a,           S- = a^dagger sqrt(2S-n)
#   Dyson-Maleev (DM):       S+ = sqrt(2S)(1-n/(2S)) a,   S- = sqrt(2S) a^dagger
# Both obey the spin commutators. HP separates n <= 2S (physical) from n > 2S;
# DM leaks upward only. Unrestricted boson traces are wrong in both forms.
# Reference spin matrices come from 2S symmetrized spins one-half.
import numpy as np
from scipy.linalg import expm


def annihilator(dim):
    return np.diag(np.sqrt(np.arange(1.0, dim)), 1)


def hp_form(S, dim):
    n = np.arange(dim)
    a = annihilator(dim)
    root = np.diag(np.sqrt((2 * S - n).astype(complex)))
    return root @ a, a.T @ root, np.diag(S - n)


def hp_truncated_root(S, dim):
    n = np.arange(dim)
    a = annihilator(dim)
    root = np.sqrt(2 * S) * np.diag(1 - n / (4 * S))
    return root @ a, a.T @ root, np.diag(S - n)


def dm_form(S, dim):
    n = np.arange(dim)
    a = annihilator(dim)
    factor = np.sqrt(2 * S) * np.diag(1 - n / (2 * S))
    return factor @ a, np.sqrt(2 * S) * a.T, np.diag(S - n)


def reference_spin(S):
    count = int(round(2 * S))
    size = 2 ** count
    lower = np.zeros((size, size))
    flipped = np.array([bin(s).count("1") for s in range(size)])
    for s in range(size):
        for i in range(count):
            if not (s >> i) & 1:
                lower[s | (1 << i), s] += 1.0
    V = np.array([(flipped == k).astype(float) for k in range(count + 1)]).T
    V /= np.linalg.norm(V, axis=0)
    Sm = V.T @ lower @ V
    Sz = V.T @ np.diag(count / 2 - flipped) @ V
    return Sm.T, Sm, Sz


def metric_factors(S):
    k = np.arange(int(round(2 * S)))
    return np.concatenate(([1.0], np.cumprod((1 - k / (2 * S)) ** -0.5)))


def commutator(A, B):
    return A @ B - B @ A


# Algebra, physical blocks and boundary elements for several spins
for S in (0.5, 1.0, 1.5, 2.0):
    top = int(round(2 * S))
    p = top + 1
    dim = top + 8
    inner = slice(0, dim - 1)  # the last level is spoiled by the finite matrix
    ref = reference_spin(S)
    for form in (hp_form, dm_form):
        Sp, Sm, Sz = form(S, dim)
        error = commutator(Sp, Sm) - 2 * Sz
        assert np.allclose(error[inner, inner], 0, atol=1e-10)
        assert np.allclose(commutator(Sz, Sp), Sp, atol=1e-10)
        assert np.allclose(commutator(Sz, Sm), -Sm, atol=1e-10)
        casimir = Sm @ Sp + Sz @ (Sz + np.eye(dim))
        assert np.allclose(casimir, S * (S + 1) * np.eye(dim), atol=1e-10)
    hp, dm = hp_form(S, dim), dm_form(S, dim)
    d = metric_factors(S)
    for H_op, D_op, R_op in zip(hp, dm, ref):
        assert np.allclose(H_op[:p, :p], R_op, atol=1e-10)
        assert np.allclose(D_op[:p, :p] * d[None, :] / d[:, None], R_op, atol=1e-10)
        assert np.allclose(H_op[:p, p:], 0) and np.allclose(H_op[p:, :p], 0)
        assert np.allclose(D_op[:p, p:], 0)
    assert np.allclose(hp[1][p:, p:], -hp[0][p:, p:].conj().T, atol=1e-10)
    leak = np.sqrt(2 * S * (2 * S + 1))
    assert abs(dm[1][p, top] - leak) < 1e-10
    tr = hp_truncated_root(S, dim)
    assert abs(tr[1][p, top] - leak / 2) < 1e-10
    assert abs(tr[0][top, p] - leak / 2) < 1e-10
    n = np.arange(dim - 1)
    defect = np.diag(commutator(tr[0], tr[1]) - 2 * tr[2])[:-1]
    assert np.allclose(defect, n * (3 * n - 1) / (8 * S), atol=1e-10)

S = 1.0
top, p = 2, 3
print("Spin S of the worked example (hbar = 1):", S)
print("Boundary elements |<3|S-|2>| and |<2|S+|3>| (units of hbar)")
for name, form in (("HP", hp_form), ("HP, truncated root", hp_truncated_root),
                   ("DM", dm_form)):
    Sp, Sm, Sz = form(S, 8)
    print(f"  {name}: {abs(Sm[3, 2]):.4f}  {abs(Sp[2, 3]):.4f}")
print("Metric factors d_0, d_1, d_2:", np.round(metric_factors(S), 4))
tr = hp_truncated_root(S, 8)
defect = np.diag(commutator(tr[0], tr[1]) - 2 * tr[2])
print("Truncated-root error of [S+,S-], n = 0,1,2:", np.round(defect[:3], 4))


def rotate_vacuum(form, S, theta, orders=120):
    # Power series in theta; order k reaches at most n = k, so no cutoff error
    dim = orders + 5
    Sp, Sm, Sz = form(S, dim)
    generator = -0.5j * theta * (Sp + Sm)
    term = np.zeros(dim, complex)
    term[0] = 1.0
    total = term.copy()
    for k in range(1, orders + 1):
        term = generator @ term / k
        total += term
    return total


def mean_sz(state, S):
    weight = abs(state) ** 2
    return np.sum(weight * (S - np.arange(len(state)))) / np.sum(weight)


ref = reference_spin(S)
d = metric_factors(S)
print("Rotated DM state: angle (deg), leaked fraction of boson norm,")
print("  <Sz> plain, projected, projected with metric, true (hbar)")
for degrees in (30, 60, 90):
    theta = np.radians(degrees)
    psi = rotate_vacuum(dm_form, S, theta)
    w = -1j * np.sqrt(2 * S) * np.tan(theta / 2)
    steps = w / np.sqrt(np.arange(1, len(psi)))
    coherent = np.cos(theta / 2) ** (2 * S) * np.concatenate(([1], np.cumprod(steps)))
    assert np.allclose(psi, coherent, atol=1e-9)
    true_state = expm(-0.5j * theta * (ref[0] + ref[1]))[:, 0]
    restored = psi[:p] / d
    assert np.allclose(restored, true_state, atol=1e-9)
    psi_hp = rotate_vacuum(hp_form, S, theta)
    assert np.allclose(psi_hp[:p], true_state, atol=1e-9)
    assert np.max(abs(psi_hp[p:])) < 1e-14
    plain = mean_sz(psi, S)
    assert abs(plain - (S - 2 * S * np.tan(theta / 2) ** 2)) < 1e-8
    true_sz = mean_sz(true_state, S)
    assert abs(true_sz - S * np.cos(theta)) < 1e-9
    leaked = np.sum(abs(psi[p:]) ** 2) / np.sum(abs(psi) ** 2)
    values = [leaked, plain, mean_sz(psi[:p], S), mean_sz(restored, S), true_sz]
    print(f"  {degrees}: " + "  ".join(f"{round(v, 4) + 0.0:.4f}" for v in values))

# One spin in a field, x = b/(k_B T)
x = 1.0
z_spin = np.trace(expm(x * ref[2]))
z_boson = np.sum(np.exp(x * (S - np.arange(400))))
assert abs(z_spin / z_boson - (1 - np.exp(-(2 * S + 1) * x))) < 1e-10
print("Field over temperature x = b/(k_B T):", x)
print(f"Partition function, spin: {z_spin:.4f}  all bosons: {z_boson:.4f}")
print(f"Ratio spin / all bosons: {z_spin / z_boson:.4f}")


# Ferromagnetic pair H = -J S1.S2, energies in units of J
def pair_hamiltonian(ops):
    Sp, Sm, Sz = ops
    return -(np.kron(Sz, Sz) + 0.5 * (np.kron(Sp, Sm) + np.kron(Sm, Sp)))


def pair_sector(form, S, N):
    dim = N + 2
    H = pair_hamiltonian(form(S, dim))
    index = [n1 * dim + N - n1 for n1 in range(N + 1)]
    return H[np.ix_(index, index)]


for spin in (0.5, 1.0, 1.5):
    ground = np.linalg.eigvalsh(pair_hamiltonian(reference_spin(spin)))[0]
    last = int(round(4 * spin + 2))
    for N in range(last + 1):
        k = np.arange(N + 1)
        levels = -(spin ** 2 - 2 * spin * k + k * (k - 1) / 2)
        for form in (hp_form, dm_form):
            block = pair_sector(form, spin, N)
            for point in (0.37, -2.3, 5.1):
                determinant = np.linalg.det(point * np.eye(N + 1) - block)
                assert np.isclose(determinant, np.prod(point - levels), rtol=1e-8)
    lowest = np.min(np.linalg.eigvals(pair_sector(dm_form, spin, last)).real)
    assert abs(lowest - (ground - (2 * spin + 1))) < 1e-6

true_levels = np.linalg.eigvalsh(pair_hamiltonian(ref))
dm_physical = [op[:p, :p] for op in dm_form(S, 8)]
projected = np.sort(np.linalg.eigvals(pair_hamiltonian(dm_physical)).real)
assert np.allclose(projected, true_levels, atol=1e-7)
print("True pair levels (J):", np.unique(np.round(true_levels, 4) + 0.0))
for N in (3, 6):
    found = np.sort(np.linalg.eigvals(pair_sector(dm_form, S, N)).real)
    physical = sum(n1 <= top and N - n1 <= top for n1 in range(N + 1))
    print(f"DM levels with N = {N} bosons (J):", np.round(found, 4) + 0.0)
    print(f"  physical basis states among {N + 1}: {physical}")
print(f"Spurious level below true ground level by (J): {true_levels[0] - found[0]:.4f}")
print("every check passed")
```

Running it gives:

```
Spin S of the worked example (hbar = 1): 1.0
Boundary elements |<3|S-|2>| and |<2|S+|3>| (units of hbar)
  HP: 0.0000  0.0000
  HP, truncated root: 1.2247  1.2247
  DM: 2.4495  0.0000
Metric factors d_0, d_1, d_2: [1.     1.     1.4142]
Truncated-root error of [S+,S-], n = 0,1,2: [0.   0.25 1.25]
Rotated DM state: angle (deg), leaked fraction of boson norm,
  <Sz> plain, projected, projected with metric, true (hbar)
  30: 0.0004  0.8564  0.8577  0.8660  0.8660
  60: 0.0302  0.3333  0.4118  0.5000  0.5000
  90: 0.3233  -1.0000  -0.2000  0.0000  0.0000
Field over temperature x = b/(k_B T): 1.0
Partition function, spin: 4.0862  all bosons: 4.3003
Ratio spin / all bosons: 0.9502
True pair levels (J): [-1.  1.  2.]
DM levels with N = 3 bosons (J): [-1.  1.  2.  2.]
  physical basis states among 4: 2
DM levels with N = 6 bosons (J): [-4. -1. -1.  1.  1.  2.  2.]
  physical basis states among 7: 0
Spurious level below true ground level by (J): 3.0000
every check passed
```
